# Eccentric chips on a cooled base plate: mean rise and influence matrix

## Premises and conventions

The plate fills $0\le x\le a$, $0\le y\le b$, $0\le z\le t$. Heat enters at $z=0$ and leaves at $z=t$. I assume:

- steady state, with a constant isotropic conductivity $k>0$;
- insulated side faces, and a top face insulated outside the chips;
- a base that loses heat flux $h\theta$ to a coolant of uniform temperature, with uniform $h>0$;
- a chip footprint $c\times d$ centred at $(X,Y)$, lying wholly inside the top face, through which the power $Q$ enters as the uniform flux $Q/(cd)$.

Here $\theta$ is the temperature rise above the coolant. The problem is

$$\nabla^2\theta=0,\qquad -k\,\theta_z\big|_{z=0}=q(x,y),\qquad -k\,\theta_z\big|_{z=t}=h\,\theta\big|_{z=t},$$

with $\theta_x=0$ at $x=0,a$ and $\theta_y=0$ at $y=0,b$. The flux $q$ equals $Q/(cd)$ on the footprint and zero elsewhere.

There is at most one solution of finite energy. The difference $w$ of two solutions obeys the same equations with $q=0$. Multiplying $\nabla^2w=0$ by $kw$ and integrating by parts gives

$$k\int|\nabla w|^2\,dV+h\int_{z=t}w^2\,dA=0 .$$

Both terms are non-negative, so $w$ is constant and vanishes on the base. Hence $w=0$, and any solution I construct is the solution.

## Step 1: expand the flux

I set $\lambda_m=m\pi/a$, $\mu_n=n\pi/b$, $\varepsilon_0=1$ and $\varepsilon_m=2$ for $m\ge1$. The functions $\cos\lambda_mx\,\cos\mu_ny$ meet the side conditions and form a complete orthogonal set on the rectangle. Their squared norm is $ab/(\varepsilon_m\varepsilon_n)$. Therefore, in the mean-square sense,

$$q=\sum_{m,n\ge0}q_{mn}\cos\lambda_mx\,\cos\mu_ny,\qquad q_{mn}=\frac{\varepsilon_m\varepsilon_n}{ab}\int\!\!\int q\,\cos\lambda_mx\,\cos\mu_ny\,dx\,dy .$$

The integral factorises into averages over the footprint. With $\operatorname{sinc}u=\sin u/u$ and $\operatorname{sinc}0=1$,

$$F_m=\frac1c\int_{X-c/2}^{X+c/2}\cos\lambda_mx\,dx=\cos(\lambda_mX)\,\operatorname{sinc}\frac{\lambda_mc}{2},$$

$$G_n=\cos(\mu_nY)\,\operatorname{sinc}\frac{\mu_nd}{2}.$$

The first line uses $\sin(A+B)-\sin(A-B)=2\cos A\sin B$. Thus

$$q_{mn}=\frac{Q}{ab}\,\varepsilon_m\varepsilon_nF_mG_n .$$

## Step 2: solve each mode through the thickness

I write $\theta=\sum A_{mn}(z)\cos\lambda_mx\,\cos\mu_ny$. Laplace's equation gives $A''=\beta^2A$ with $\beta^2=\lambda_m^2+\mu_n^2$. For $\beta>0$ I put

$$A(z)=A(0)\,[\cosh\beta z-\varphi\sinh\beta z].$$

Then $-A'(0)=\beta\varphi A(0)$, and the top condition yields

$$A(0)=\frac{q_{mn}}{k\beta\varphi}.$$

The base condition $-kA'(t)=hA(t)$ reads

$$-k\beta(\sinh\beta t-\varphi\cosh\beta t)=h(\cosh\beta t-\varphi\sinh\beta t).$$

Collecting $\varphi$ and dividing by $k\cosh\beta t$, I find

$$\varphi=\frac{\beta\tanh\beta t+h/k}{\beta+(h/k)\tanh\beta t}.$$

For $m=n=0$ the profile is linear. Its flux is $q_{00}=Q/(ab)$ at every depth, so the base rise is $q_{00}/h$ and

$$A_{00}(0)=\frac{Q}{ab}\left(\frac tk+\frac1h\right).$$

This agrees with the limit $1/(\beta\varphi)\to t+k/h$ as $\beta\to0$.

## Step 3: average over the chip

I first check that the surface series may be averaged term by term. Direct subtraction gives

$$\varphi-\tanh\beta t=\frac{(h/k)(1-\tanh^2\beta t)}{\beta+(h/k)\tanh\beta t}\ge0,$$

so $\beta\varphi\ge\beta\tanh\beta t$. For $m,n\ge1$, $\beta\ge\sqrt{2\lambda_m\mu_n}$, while $|F_m|\le2/(\lambda_mc)$ and $|G_n|\le2/(\mu_nd)$. The surface coefficients are then bounded by a constant times $(mn)^{-3/2}$. Those with one zero index are bounded by a constant times the inverse square of the other. The series converges absolutely and uniformly at $z=0$.

The footprint average of $\cos\lambda_mx\,\cos\mu_ny$ is $F_mG_n$ again. The same factor therefore enters once from the source and once from the averaging:

$$\boxed{\frac{\bar\theta}{Q}=\frac1{ab}\left(\frac tk+\frac1h\right)+\frac1{abk}\sum_{m,n}{}'\frac{\varepsilon_m\varepsilon_nF_m^2G_n^2}{\beta\varphi}}$$

The prime removes $m=n=0$. Each remaining term is non-negative, so cutting off the sum gives a lower bound.

## Step 4: several chips

The equations are linear, so the rises caused by several chips add. Chip $i$ has its own position and size, and hence its own factors $F_{i,m}$ and $G_{i,n}$. I let chip $j$ supply the heat and average over chip $i$:

$$\bar\theta_i=\sum_jR_{ij}Q_j,$$

$$R_{ij}=\frac1{ab}\left(\frac tk+\frac1h\right)+\frac1{abk}\sum_{m,n}{}'\frac{\varepsilon_m\varepsilon_nF_{i,m}F_{j,m}G_{i,n}G_{j,n}}{\beta\varphi}.$$

Exchanging $i$ and $j$ leaves every term unchanged, so $R_{ij}=R_{ji}$, also for chips of different size. Off the diagonal the terms can have either sign.

## Step 5: bound the omitted terms

I keep $0\le m,n\le N-1$ and bound the rest for a diagonal entry. Applying Parseval's theorem to the function equal to $1/d$ on the footprint interval in $y$ gives

$$\sum_{n\ge0}\varepsilon_nG_n^2=\frac bd .$$

Also $\sum_{m\ge N}m^{-2}\le\sum_{m\ge N}[1/(m-1)-1/m]=1/(N-1)$ for $N\ge2$, so

$$\sum_{m\ge N}\varepsilon_mF_m^2\le\frac{8a^2}{\pi^2c^2(N-1)} .$$

Since $\beta\tanh\beta t$ increases with $\beta$, the terms with $m\ge N$ have $\beta\varphi\ge\lambda_N\tanh\lambda_Nt$. Treating $n\ge N$ alike, I bound the omitted part by

$$E=\frac{8}{\pi^2(N-1)abk}\left[\frac{(b/d)(a/c)^2}{\lambda_N\tanh\lambda_Nt}+\frac{(a/c)(b/d)^2}{\mu_N\tanh\mu_Nt}\right].$$

For chips of equal size, the Cauchy–Schwarz inequality with the positive weights $\varepsilon_m\varepsilon_n/(\beta\varphi)$ gives the same bound for off-diagonal entries.

## Step 6: a second route to the coupling

To check $R_{12}$ independently I expand in $z$ and $y$, and solve along $x$. The functions $\cos\gamma_pz$ with

$$\gamma_pt\,\tan(\gamma_pt)=\frac{ht}{k}$$

satisfy the base condition and have zero slope at the top. They form a complete orthogonal set with squared norm

$$M_p=\frac t2+\frac{\sin2\gamma_pt}{4\gamma_p}.$$

For heat from chip 1, I define $T(x)=\int\!\!\int\theta\cos\gamma_pz\,\cos\mu_ny\,dy\,dz$. Integrating Laplace's equation against these functions leaves a boundary term from the top flux:

$$T''-\kappa^2T=-\frac{Q_1G_{1,n}}{kc}\ \text{ on the chip's interval in }x,\qquad \kappa^2=\gamma_p^2+\mu_n^2,$$

with zero on the right elsewhere. The Green function of $-d^2/dx^2+\kappa^2$ with zero slope at both ends is

$$g(x,x')=\frac{\cosh(\kappa x_<)\cosh(\kappa(a-x_>))}{\kappa\sinh\kappa a},$$

where $x_<$ and $x_>$ are the smaller and larger of $x,x'$. If chip 1 lies wholly to the left of chip 2 in $x$, both averages factorise. For equal sizes,

$$R_{12}=\frac1{bk}\sum_{p,n}\frac{\varepsilon_nG_{1,n}G_{2,n}}{M_p}\,\frac{\cosh(\kappa X_1)\cosh(\kappa(a-X_2))}{\kappa\sinh\kappa a}\left[\frac{\sinh(\kappa c/2)}{\kappa c/2}\right]^2 .$$

This form contains neither $\varphi$ nor the sum over $m$, so it tests both.

## Illustration: two SiC chips on a copper base plate

I take a base plate with $a=$ 50 mm, $b=$ 40 mm and $t=$ 3 mm. As model parameters I assume a copper-plate conductivity $k=$ 400 W/(m K) and a base coefficient $h=$ 5000 W/(m² K). The numerical results belong to this model.

Both SiC chips measure 10 mm by 8 mm. They enter through their footprints and powers:

| Chip | $X$ (mm) | $Y$ (mm) | Power (W) |
|---|---:|---:|---:|
| 1 | 15 | 14 | 100 |
| 2 | 35 | 24 | 50 |

The zero mode contributes 0.104 K/W to every entry. With $N=$ 200 I obtain

| Entry | Value (K/W) |
|---|---:|
| $R_{11}$ | 0.286 |
| $R_{22}$ | 0.280 |
| $R_{12}=R_{21}$ | 0.0592 |

The coupling is smaller than the zero-mode term, so its primed sum is negative. The second route, with $p=0$ and $0\le n\le40$, gives 0.0592 K/W for $R_{12}$. The two values agree within a relative difference of $10^{-4}$.

The mean rises of the plate surface beneath the chips are

$$\bar\theta_1=R_{11}Q_1+R_{12}Q_2,\qquad \bar\theta_2=R_{21}Q_1+R_{22}Q_2 .$$

They come to **31.5 K under chip 1** and **19.9 K under chip 2**. By Step 5, the omitted terms change either rise by at most $E(Q_1+Q_2)=$ 0.014 K. Of the rise under chip 1, 3.0 K comes from the power of chip 2.